# Why mounds begin at a finite wavelength on a growing film: verification in Python

```python
"""Why mounds start at wavelength lambda_m = 2 pi sqrt(2 K / nu).

Linear growth with an uphill Ehrlich-Schwoebel (ES) current:
    dh/dt = -div j,   j = nu grad h + K grad(laplacian h)
A ripple of wavenumber k then grows at sigma = nu k^2 - K k^4.
h: height deviation (nm); nu: uphill coefficient (nm^2/s);
K: smoothing coefficient (nm^4/s); F: deposition rate (ML/s).
Claim: the fastest ripple, not the longest, dominates at first.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exprel

# Round model parameters, rough regime of Cu(001) homoepitaxy
nu, K = 0.1, 10.0
F = 1.0 / 60.0
island_spacing = 5.0                 # nm
lattice = 0.361                      # nm, copper cubic cell
site = lattice / np.sqrt(2)          # nm, surface site spacing
step = lattice / 2                   # nm, step height
temperature = 300.0                  # K

k_m = np.sqrt(nu / (2 * K))
lam_m = 2 * np.pi * np.sqrt(2 * K / nu)
sigma_m = nu**2 / (4 * K)


def sigma(k):
    return nu * k**2 - K * k**4


# --- Terrace: hopping balance on a lattice against the continuum law
def terrace_current(sites, edge_factor):
    """Mean uphill current for unit flux, unit hop rate, unit spacing.
    Site 0 is at the descending edge, the last at the ascending step."""
    balance = 2 * np.eye(sites)
    balance -= np.eye(sites, k=1) + np.eye(sites, k=-1)
    balance[0, 0] = 1 + edge_factor
    density = np.linalg.solve(balance, np.ones(sites))
    uphill = np.sum(density[:-1] - density[1:]) + density[-1]
    return (uphill - edge_factor * density[0]) / sites


def terrace_law(width, es_length):
    return width * es_length / (2 * (width + es_length))


for es_sites in (20.0, 200.0, 1000.0):
    lattice_value = terrace_current(200, 1 / (1 + es_sites))
    # widths counted to within one site in 200
    assert abs(lattice_value / terrace_law(200, es_sites) - 1) < 0.01
assert abs(terrace_current(200, 1.0)) < 1e-7


# --- Budget of one hump: numerical volume and currents at its nodes
def hump_budget(wavelength):
    def height(x):
        return np.cos(2 * np.pi * x / wavelength)
    d = wavelength / 400
    node = wavelength / 4
    volume = quad(height, -node, node)[0]

    def first(x):
        return (height(x + d / 2) - height(x - d / 2)) / d

    def third(x):
        return (height(x + 1.5 * d) - 3 * height(x + d / 2)
                + 3 * height(x - d / 2) - height(x - 1.5 * d)) / d**3
    inflow = nu * (first(-node) - first(node))
    outflow = -K * (third(-node) - third(node))
    return volume, inflow, outflow


def budget_rate(wavelength):
    volume, inflow, outflow = hump_budget(wavelength)
    return (inflow - outflow) / volume


for ratio in (0.6, 0.75, 1.0, 2.0, 4.0, 10.0):
    measured = budget_rate(ratio * lam_m)
    x = ratio**-2
    assert abs(measured - sigma(k_m / ratio)) < 1e-3 * sigma_m
    assert abs(measured / sigma_m - (2 * x - x**2)) < 1e-3
best = minimize_scalar(lambda w: -budget_rate(w) / sigma_m,
                       bounds=(0.5 * lam_m, 5 * lam_m),
                       method="bounded", options={"xatol": 1e-5})
lam_numeric = best.x
assert abs(lam_numeric / lam_m - 1) < 1e-3


# --- Competition of modes by diagonalizing the real-space operator
def laplacian(length, points):
    eye = np.eye(points)
    dx = length / points
    return (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / dx**2


def winner(operator):
    """Mode number and rate of the fastest non-uniform eigenmode."""
    n = len(operator)
    values, vectors = eigh(operator - np.ones((n, n)) / n)
    return int(np.argmax(np.abs(np.fft.rfft(vectors[:, -1])))), values[-1]


def growth_operator(length, points):
    lap = laplacian(length, points)
    return -nu * lap - K * lap @ lap


lap5 = laplacian(5 * lam_m, 200)
mode_real, rate_real = winner(growth_operator(5 * lam_m, 200))
mode_flat_gain, _ = winner(sigma_m * np.eye(200) - K * lap5 @ lap5)
mode_no_smoothing, _ = winner(-nu * lap5)
assert mode_real == 5 and abs(rate_real / sigma_m - 1) < 0.01
assert mode_flat_gain == 1
assert mode_no_smoothing == 100
lam_c = 2 * np.pi * np.sqrt(K / nu)
longest_wins_limit = 2 * np.pi * np.sqrt(5 * K / nu)
assert winner(growth_operator(0.98 * lam_c, 120))[1] < 0
assert winner(growth_operator(1.02 * lam_c, 120))[1] > 0
assert winner(growth_operator(0.97 * longest_wins_limit, 120))[0] == 1
assert winner(growth_operator(1.03 * longest_wins_limit, 120))[0] == 2

# --- Deposition noise: propagate the real-space covariance matrix
noise = F * site**2 * step**2        # nm^4/s, random arrival of atoms


def noisy_spectrum(k, t):
    return noise * t * exprel(2 * sigma(k) * t)


points, box, steps = 240, 4 * lam_m, 100
t_test = 3 / sigma_m
dt = t_test / steps
dx = box / points
operator = growth_operator(box, points)
half = expm(operator * dt / 2)
full = half @ half
source = noise * dt / dx * half @ half.T
covariance = np.zeros((points, points))
for _ in range(steps):
    covariance = full @ covariance @ full.T + source
spectrum = []
for n in range(1, 8):
    wave = np.exp(2j * np.pi * n * np.arange(points) / points)
    value = np.real(wave.conj() @ covariance @ wave) * dx / points
    spectrum.append(value)
    # grid error of the growth rate is amplified by the elapsed time
    assert abs(value / noisy_spectrum(2 * np.pi * n / box, t_test) - 1) < 0.04
assert int(np.argmax(spectrum)) + 1 == 4


# --- Width of the amplified white initial spectrum
def relative_width(sigma_t):
    k = np.linspace(0, 2 * k_m, 20001)
    weight = np.exp(2 * sigma_t * (sigma(k) / sigma_m - 1))
    mean = np.sum(k * weight) / np.sum(weight)
    return np.sqrt(np.sum((k - mean)**2 * weight) / np.sum(weight)) / k_m


assert abs(relative_width(50.0) * 4 * np.sqrt(50.0) - 1) < 0.02

# --- Nonlinear 1D simulation with current m/(1+m^2)
# length unit sqrt(K/nu), time unit K/nu^2, slope unit m0
rng = np.random.default_rng(7)
n_grid, runs, h_dt = 512, 8, 0.05
sim_length = 20 * 2 * np.pi * np.sqrt(2)
q = 2 * np.pi * np.fft.rfftfreq(n_grid, sim_length / n_grid)
iq = 1j * q
damping = 1 / (1 + h_dt * q**4)
hq = np.fft.rfft(1e-3 * rng.standard_normal((runs, n_grid)), axis=1)
hq[:, 0] = 0
record_steps = {int(round(4 * s / h_dt)): s for s in (5, 25, 100, 300)}
history = []
for i in range(1, max(record_steps) + 1):
    slope = np.fft.irfft(iq * hq, n=n_grid, axis=1)
    current = slope / (1 + slope * slope)
    hq = (hq - h_dt * iq * np.fft.rfft(current, axis=1)) * damping
    if i in record_steps:
        power = np.sum(np.abs(hq)**2, axis=0)
        mean_q = np.sum(q * power) / np.sum(power)
        rms = np.sqrt(np.mean(np.fft.irfft(iq * hq, n=n_grid, axis=1)**2))
        history.append((record_steps[i], 1 / (np.sqrt(2) * mean_q), rms))
assert history[0][2] < 0.2
assert abs(history[0][1] - 1) < 0.08     # spectral skew, time step, sampling
assert history[-1][1] > 1.5 and history[-1][1] > history[1][1]


# --- End time: linear law extrapolated to the slope limit, in 2D
def rms_slope(t, cutoff=np.pi / island_spacing):
    integral = quad(lambda k: k**3 * noisy_spectrum(k, t) / (2 * np.pi),
                    0, cutoff, points=[k_m, 2 * k_m], limit=200)[0]
    return np.sqrt(integral)


slope_limit = step / island_spacing
t_end = brentq(lambda t: rms_slope(t) - slope_limit,
               0.1 / sigma_m, 20 / sigma_m)
t_end_fine = brentq(lambda t: rms_slope(t, 2 * np.pi / island_spacing)
                    - slope_limit, 0.1 / sigma_m, 20 / sigma_m)


# --- Sizes of neglected effects
def peak_wavelength(function):
    found = minimize_scalar(lambda r: -function(r * k_m),
                            bounds=(0.5, 1.5), method="bounded",
                            options={"xatol": 1e-8})
    return lam_m / found.x


lam_shot = peak_wavelength(lambda k: np.log(noisy_spectrum(k, t_end)))
assert abs(lam_shot / lam_m - 1) < 1e-4
lam_diffusion_noise = peak_wavelength(
    lambda k: np.log((1 + (island_spacing * k)**2)
                     * noisy_spectrum(k, t_end)))
sixth = K * island_spacing**2
lam_sixth_stable = peak_wavelength(
    lambda k: (sigma(k) - sixth * k**6) / sigma_m)
lam_sixth_unstable = peak_wavelength(
    lambda k: (sigma(k) + sixth * k**6) / sigma_m)
anisotropy = 0.2
lam_soft = lam_m * np.sqrt(1 - anisotropy)
lam_stiff = lam_m * np.sqrt(1 + anisotropy)
direction_ratio = np.exp(sigma_m * t_end * (1 / (1 - anisotropy)
                                            - 1 / (1 + anisotropy)))

# ES length that reproduces nu when the terrace law is matched
es_length = brentq(lambda s: F * island_spacing
                   * terrace_law(island_spacing, s) - nu, 1e-3, 1e3)
kT = constants.k * temperature / constants.e
es_barrier = kT * np.log(1 + es_length / site)

print(f"nu = {nu:.2f} nm^2/s, K = {K:.1f} nm^4/s")
print(f"F = {F:.5f} ML/s = {F*60:.1f} ML/min")
print(f"island spacing = {island_spacing:.1f} nm, T = {temperature:.0f} K")
print(f"site spacing = {site:.4f} nm, step height = {step:.4f} nm")
print(f"matched ES length = {es_length:.2f} nm")
print(f"matched ES barrier = {es_barrier:.3f} eV")
print(f"rough K estimate F*spacing^4 = {F*island_spacing**4:.1f} nm^4/s")
print(f"k_m = {k_m:.5f} 1/nm")
print(f"lambda_m formula = {lam_m:.2f} nm")
print(f"lambda_m from hump budget = {lam_numeric:.2f} nm")
print(f"marginal wavelength = {lam_c:.2f} nm")
print(f"longest wave wins below box = {longest_wins_limit:.2f} nm")
print(f"sigma_m = {sigma_m:.3e} 1/s, 1/sigma_m = {1/sigma_m:.0f} s")
print("hump budget per nm amplitude (volume nm, flows nm/s):")
for ratio in (1, 2, 4):
    v, fin, fout = hump_budget(ratio * lam_m)
    print(f" {ratio} lambda_m: V={v:.2f} in={fin:.3e} out={fout:.3e}")
print("lambda/lambda_m, sigma/sigma_m, e-fold ML, linear gain at end:")
for ratio in (0.75, 1.0, 1.5, 2.0, 4.0, 10.0):
    s = sigma(k_m / ratio)
    print(f" {ratio:5.2f} {s/sigma_m:.4f} {F/s:.1f} {np.exp(s*t_end):.3f}")
wafer_rate = sigma(2 * np.pi / 1e7)
print(f"e-fold time of 10 mm wave = {1/wafer_rate/constants.year:.2e} years")
print(f"winner in 5 lambda_m box: mode {mode_real}")
print(f"winner with k-independent gain: mode {mode_flat_gain}")
print(f"winner without K (200 points): mode {mode_no_smoothing}")
print(f"shot noise strength = {noise:.3e} nm^4/s")
print(f"slope limit = {slope_limit:.4f} (dimensionless)")
print(f"end (linear law at slope limit) = {t_end:.0f} s = {t_end/3600:.2f} h")
print(f"deposited by then = {F*t_end:.0f} ML = {F*t_end*step:.1f} nm")
print(f"sigma_m*t at end = {sigma_m*t_end:.2f}")
print(f"end shift, doubled cutoff = {F*(t_end_fine-t_end):.2f} ML")
print(f"relative width, quadrature = {relative_width(sigma_m*t_end):.3f}")
print(f"relative width, formula = {1/(4*np.sqrt(sigma_m*t_end)):.3f}")
print("1D simulation: sigma_m*t, wavelength/lambda_m, rms slope/m0:")
for s, wave_ratio, rms in history:
    print(f" {s:4d} {wave_ratio:.2f} {rms:.3f}")
print(f"peak with shot noise = {lam_shot:.2f} nm")
print(f"peak at end with added diffusion noise = {lam_diffusion_noise:.2f} nm")
print(f"peak, stabilising k^6 term = {lam_sixth_stable:.2f} nm")
print(f"local peak only, destabilising k^6 term = {lam_sixth_unstable:.2f} nm")
print(f"K anisotropy assumed = {anisotropy:.2f} (fraction)")
print(f"wavelength by direction = {lam_soft:.1f} to {lam_stiff:.1f} nm")
print(f"amplitude ratio of directions at isotropic end = {direction_ratio:.1f}")
print("every check passed")
```

Output:

```
nu = 0.10 nm^2/s, K = 10.0 nm^4/s
F = 0.01667 ML/s = 1.0 ML/min
island spacing = 5.0 nm, T = 300 K
site spacing = 0.2553 nm, step height = 0.1805 nm
matched ES length = 4.62 nm
matched ES barrier = 0.076 eV
rough K estimate F*spacing^4 = 10.4 nm^4/s
k_m = 0.07071 1/nm
lambda_m formula = 88.86 nm
lambda_m from hump budget = 88.86 nm
marginal wavelength = 62.83 nm
longest wave wins below box = 140.50 nm
sigma_m = 2.500e-04 1/s, 1/sigma_m = 4000 s
hump budget per nm amplitude (volume nm, flows nm/s):
 1 lambda_m: V=28.28 in=1.414e-02 out=7.071e-03
 2 lambda_m: V=56.57 in=7.071e-03 out=8.839e-04
 4 lambda_m: V=113.14 in=3.535e-03 out=1.105e-04
lambda/lambda_m, sigma/sigma_m, e-fold ML, linear gain at end:
  0.75 0.3951 168.8 6.702
  1.00 1.0000 66.7 123.413
  1.50 0.6914 96.4 27.918
  2.00 0.4375 152.4 8.222
  4.00 0.1211 550.5 1.792
 10.00 0.0199 3350.1 1.101
e-fold time of 10 mm wave = 8.03e+05 years
winner in 5 lambda_m box: mode 5
winner with k-independent gain: mode 1
winner without K (200 points): mode 100
shot noise strength = 3.538e-05 nm^4/s
slope limit = 0.0361 (dimensionless)
end (linear law at slope limit) = 19262 s = 5.35 h
deposited by then = 321 ML = 57.9 nm
sigma_m*t at end = 4.82
end shift, doubled cutoff = -0.01 ML
relative width, quadrature = 0.122
relative width, formula = 0.114
1D simulation: sigma_m*t, wavelength/lambda_m, rms slope/m0:
    5 1.04 0.014
   25 1.23 1.078
  100 1.79 1.861
  300 2.42 2.679
peak with shot noise = 88.86 nm
peak at end with added diffusion noise = 88.57 nm
peak, stabilising k^6 term = 95.76 nm
local peak only, destabilising k^6 term = 76.95 nm
K anisotropy assumed = 0.20 (fraction)
wavelength by direction = 79.5 to 97.3 nm
amplitude ratio of directions at isotropic end = 7.4
every check passed
```
